# Thin spots and completed defect columns in a five-layer oxide

## The problem

An insulating oxide film between two electrodes is pictured as a set of vertical columns, each a stack of cubic cells. Under electrical stress, cells turn defective one after another. When every cell of a column is defective, the column is called completed: it joins the two electrodes, and the film has broken down.

The film is a silicon dioxide capacitor of area 1000 µm², with cells of edge 1 nm. Of its columns, 98 percent have five cells and 2 percent have four. At the moment considered, each cell is defective with probability \(p=0.01\), called the cell occupation. This value is the same in thin and thick columns, and the cells are independent of one another. Only straight vertical columns count as conducting paths.

(a) What share of the expected number of completed columns do the thin columns supply?

(b) How does this share depend on the occupation, and how likely is it that the capacitor has already broken down?

(c) How far does the answer to (a) depend on the assumptions of equal occupation and straight paths?

Throughout, \(N\) is the number of columns and \(f=0.02\) the fraction that is thin. One column covers 1 nm², and 1 µm² is \(10^6\) nm², so \(N=1000\times10^6=10^9\).

## A tempting solution, which is wrong

A column of \(n\) cells is completed with probability \(p^n\). The film is almost uniform, with a mean thickness of

\[
\bar n=(1-f)\,5+f\,4=5-f=4.98
\]

layers. It seems reasonable to treat it as a uniform film of that thickness, which gives

\[
N p^{\bar n}=N p^{5}\,p^{-f}=0.1000\times 1.096=0.1096
\]

expected completed columns. The five-cell columns supply \(N(1-f)p^5=0.0980\) of these. The remainder, \(0.1096-0.0980=0.0116\), is credited to the thin spots, whose share would be \(0.0116/0.1096\), or about 11 percent.

## Where it fails

The thin columns can be counted directly. There are \(Nf=2\times10^7\) of them, and each is completed with probability \(p^4=10^{-8}\). Their expected contribution is therefore 0.2, which is more than the 0.1096 that the tempting solution allows for the whole film.

The fault lies in the step from \(p^n\) to \(p^{\bar n}\). The expected count requires the average of \(p^n\) over the columns, and the tempting solution used \(p\) raised to the average of \(n\). These differ because \(p^n\) changes by a factor of 100 when \(n\) changes by one. To see by how much, compare each expression with the value \(p^5\) of a uniform five-layer film. The correct average is

\[
(1-f)p^5+fp^4=p^5\left[(1-f)+\frac{f}{p}\right]
=p^5\left[1+f\left(\frac1p-1\right)\right],
\]

while the tempting one is

\[
p^{5-f}=p^5e^{f\ln(1/p)}\approx p^5\left[1+f\ln\frac1p\right],
\]

where the last form holds for \(f\ln(1/p)\ll1\). Both corrections are proportional to \(f\), but one multiplies it by \(1/p-1=99\) and the other by \(\ln(1/p)=4.6\). The two factors agree when \(p\) is close to 1, since then both are approximately \(1-p\). At small occupation the mean thickness conceals most of the effect of the thin spots.

## (a) The share of the thin columns

**One column.** The cells of a column are independent, so the probability that all \(n\) of them are defective is the product of \(n\) equal factors, \(p^n\). For the two kinds of column this is

\[
p^4=10^{-8},\qquad p^5=10^{-10}.
\]

**All columns.** Give each column a number that is 1 if the column is completed and 0 otherwise. The mean of this number is \(1\times p^n+0\times(1-p^n)=p^n\). The number of completed columns is the sum over all columns, and the mean of a sum is the sum of the means. This last rule holds whether or not the columns are independent of one another; independence was needed only within a column. With \(Nf\) thin and \(N(1-f)\) thick columns, the expected numbers are

\[
M_4=Nf\,p^4=10^9\times0.02\times10^{-8}=0.2000,
\]

\[
M_5=N(1-f)\,p^5=10^9\times0.98\times10^{-10}=0.0980,
\]

and their sum is \(M=0.2980\). The number of completed columns is at least 1 whenever there is any, so the probability of having one or more cannot exceed the expected number, 0.298. At least 70 percent of capacitors of this kind therefore have no completed column yet.

**The share.** Divide \(M_4\) by the total, and cancel the factor \(Np^4\) common to all terms:

\[
S=\frac{M_4}{M_4+M_5}
=\frac{Nfp^4}{Nfp^4+N(1-f)p^5}
=\frac{f}{f+(1-f)p}.
\]

With the given numbers,

\[
S=\frac{0.02}{0.02+0.98\times0.01}=\frac{0.02}{0.0298}=0.671 .
\]

The thin spots, 2 percent of the area, supply about 67 percent of the expected completed columns. A thin column is \(1/p=100\) times as likely to be completed as a thick one, because it needs one defect fewer. Thick columns are \(0.98/0.02=49\) times as numerous. The ratio of the contributions is \(100/49\), or about 2 to 1.

The area has cancelled from \(S\), and so has the total number of layers: a film of \(n\) layers with spots of \(n-1\) layers has the same share at the same \(p\) and \(f\). What matters is the one missing layer.

The result can also be reached by filling columns at random. Events of probability \(10^{-10}\) are too rare to sample directly, so four million columns were filled with the higher cell occupation 0.7, and each completed column of \(n\) cells was counted with weight \((0.01/0.7)^n\), which restores the probability it has at \(p=0.01\). The thin share came out as 66.9 percent. About 19,000 thin columns were completed in the sample, which gives a statistical uncertainty of about 0.2 percentage points, so the two values agree.

## (b) Dependence on occupation, and the chance of breakdown

As \(p\to0\), the term \((1-f)p\) vanishes and \(S\to1\): when defects are scarce, needing one fewer is decisive. As \(p\to1\), the denominator tends to \(f+1-f=1\) and \(S\to f\): when nearly every cell is defective, thickness no longer matters, and the thin columns contribute in proportion to their number. The contributions are equal when \(f=(1-f)p\), that is, at

\[
p^*=\frac{f}{1-f}=\frac{0.02}{0.98}=0.0204 .
\]

Between the limits, with \(f=0.02\) held fixed:

| Occupation \(p\) | Thin share \(S\) |
|---|---|
| 0.001 | 95.3 % |
| 0.003 | 87.2 % |
| 0.01 | 67.1 % |
| 0.03 | 40.5 % |
| 0.1 | 16.9 % |

The figure of 67 percent thus belongs to one moment in the life of the film. The same equality can be read the other way. At fixed \(p=0.01\), solving \(f=(1-f)p\) for \(f\) gives \(f=p/(1+p)=0.0099\), so thin spots on one percent of the area already supply half of the expected completed columns.

Deeper spots need still less area. Columns of three cells, present in a fraction \(f_3\), would contribute \(Nf_3p^3\). This equals \(Nfp^4\) when \(f_3=fp=2\times10^{-4}\). At this occupation, three-layer spots on 0.02 percent of the area count as much as four-layer spots on 2 percent.

**Chance of breakdown.** The film has survived if no column is completed. Here independence between columns is needed as well. It holds because different columns share no cells. The survival probability is then a product over columns:

\[
P_{\text{surv}}=(1-p^4)^{Nf}\,(1-p^5)^{N(1-f)} .
\]

Take the logarithm and use \(\ln(1-x)\approx-x\), which is accurate because \(x\) is at most \(10^{-8}\):

\[
\ln P_{\text{surv}}\approx-Nfp^4-N(1-f)p^5=-M .
\]

The leading neglected term is \(x^2/2\) per column. For the thin columns it adds up to \(2\times10^7\times10^{-16}/2=10^{-9}\), which is negligible beside \(M\). The breakdown probability is

\[
P_{\text{bd}}=1-e^{-M}=1-e^{-0.298}=0.258 .
\]

About one capacitor in four has broken down. For a uniform five-layer film of the same area and occupation, the expected number is 0.1000 and the probability is \(1-e^{-0.1}=0.095\). The thin spots raise the expected number by a factor of 2.98, where the mean thickness suggested 1.096.

**What the share does not say.** \(S\) compares expected numbers accumulated up to the present occupation. It is not the probability that a film failing at this moment fails at a thin spot. That depends on how fast the two numbers grow. Since \(M_4\propto p^4\) and \(M_5\propto p^5\),

\[
\frac{dM_4}{dp}=\frac{4M_4}{p},\qquad \frac{dM_5}{dp}=\frac{5M_5}{p}.
\]

Among columns being completed just now, the thin share is therefore

\[
\frac{4M_4}{4M_4+5M_5}=\frac{0.800}{0.800+0.490}=0.62 .
\]

It is lower than \(S\) because the thick columns are catching up.

## (c) How firm is the 67 percent?

### Unequal occupation

Let the cells of thin columns have occupation \(gp\), with \(p\) still the occupation elsewhere. Then \(M_4\) becomes \(Nf(gp)^4\), and cancelling \(Np^4\) as before gives

\[
S=\frac{fg^4}{fg^4+(1-f)p}.
\]

The fourth power makes the share sensitive to \(g\). If thin-spot cells are defective 10 percent more often, then \(g^4=1.464\), and

\[
S=\frac{0.0293}{0.0293+0.0098}=0.749 .
\]

There is a physical reason to expect \(g>1\). Both kinds of column lie between the same electrodes, so a thin patch has the same voltage across a smaller thickness. For an oxide voltage of 5 V, the field is 10 MV/cm across 5 nm and 12.5 MV/cm across 4 nm. The second value applies to patches much wider than the film is thick; the field at a spot one cell wide depends on its shape and is not estimated here.

The field controls the electron current that tunnels through the oxide. An electron at the Fermi level of the emitting electrode meets a barrier of height \(\phi\), which the field \(E\) lowers linearly with depth \(x\). The barrier ends at \(x=\phi/(eE)\), where \(e\) is the elementary charge. In the semiclassical approximation the transmission is \(e^{-G}\), with

\[
G=\frac{2}{\hbar}\int_0^{\phi/(eE)}\!\sqrt{2m(\phi-eEx)}\,dx
=\frac{2\sqrt{2m}}{\hbar}\,\frac{2\phi^{3/2}}{3eE}
=\frac{B}{E},
\qquad
B=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar e}.
\]

Electrons below the Fermi level also contribute. For a free-electron emitter at low temperature, the supply of electrons whose energy of motion towards the barrier lies \(w\) below the Fermi level is proportional to \(w\). Their barrier is \(\phi+w\), so to first order \(G\) grows by \(cw\), with \(c=3B/(2\phi E)\). The sum over \(w\) gives \(\int_0^\infty we^{-cw}dw=1/c^2\propto E^2\). The current density is therefore

\[
J\propto E^2e^{-B/E},
\]

the Fowler–Nordheim law. Rough values for silicon dioxide are \(\phi=3.1\) eV and \(m=0.42\) electron masses, which give \(B=241.6\) MV/cm. The barrier ends after 3.10 nm in the full oxide and after 2.48 nm in the thin patch. Both lengths are shorter than the local thickness, as the triangular barrier requires. The current ratio is

\[
R=\left(\frac{12.5}{10}\right)^2
\exp\left[241.6\left(\frac1{10}-\frac1{12.5}\right)\right]
=1.5625\,e^{4.832}\approx196 .
\]

Numerical integration over \(w\), without the first-order expansion of \(G\), gives 194. Only the order of magnitude of \(R\) is firm. At 300 K the ratio drops to about 183, and to about 170 if the image force (optical permittivity 2.15) also rounds the barrier; a tunnelling mass between 0.3 and 0.5 electron masses moves it between about 90 and 300. Replacing the semiclassical transmission by a full wave solution for the finite film, with free-electron electrodes of Fermi energy 3 to 10 eV, gives about 90 to 130 at 300 K. The field also falls below 12.5 MV/cm near the edge of a patch: under a long strip 10 nm wide, the ratio averaged over the flat electrode is about 120. The conclusion drawn below holds over this whole range.

Suppose now that damage follows the charge that has passed, and that each unit of charge per area hits cells independently. If a cell of the full oxide has stayed sound with probability 0.99, a cell in the thin patch has stayed sound with probability \(0.99^{R}\). Its occupation is \(1-0.99^{196}=0.86\), and \(S\) is 100 percent to every digit worth quoting. Such a film would have failed long before. The thin patches reach \(M_4=1\) when their own occupation is \((Nf)^{-1/4}=0.015\). The full oxide is then at about \(0.015/196\approx8\times10^{-5}\), and its \(M_5\) is of order \(10^{-12}\). Under these assumptions, practically every breakdown occurs in a thin patch.

### Paths that step sideways

Defective cells in neighbouring columns may also conduct to one another. The following estimates keep \(p\) equal everywhere, take thin patches many cells wide, and ignore their rims.

Suppose first that current passes only between cells sharing a face. The shortest new path climbs one column, steps sideways once, and climbs the next, using \(n+1\) cells. A step in the bottom or top layer gives nothing new, since the path then contains a whole straight column. That leaves \(n-2\) layers for the step and four directions, so there are \(4(n-2)\) new paths per column, each with probability \(p^{n+1}\). Relative to \(p^n\), the correction is

\[
4(n-2)p=\begin{cases}0.08 & (n=4)\\ 0.12 & (n=5).\end{cases}
\]

The share becomes \(0.2160/(0.2160+0.1098)=0.663\). To this order, face contacts hardly matter.

The situation changes if cells touching at an edge or a corner also conduct. From any cell, a path can then continue to nine cells in the layer above: the one directly overhead and its eight neighbours. There are \(9^{n-1}\) shortest paths from each bottom cell, and none of them needs an extra defect. Counting these shortest paths alone,

\[
M_4=Nf\,9^3p^4=145.8,\qquad M_5=N(1-f)\,9^4p^5=643.0,
\]

and the thin share is 18.5 percent. The thick film gains an additional factor of 9 because it has one more layer in which to choose a direction:

\[
S=\frac{f}{f+9(1-f)p}.
\]

With hundreds of expected paths, however, this film is no longer at the same stage of its life. A fairer comparison holds the expected total at 0.298. That total is reached at \(p=0.00183\), where the share is 55.3 percent. The lower occupation at failure restores much of the advantage of the thin spots. These figures count shortest paths, several of which can lie in one conducting cluster. To first order in \(p\), the number of separate conducting clusters is smaller by a factor of about \(1-8.1p\) for both thicknesses, which gives about 134 and 591 at \(p=0.01\). The share at equal \(p\) stays 18.5 percent, and the share at equal total becomes 55.2 percent. Neglecting the rims is safe if the electrode must be touched through a face. If an edge or corner contact with the electrode also conducts, a square patch \(W\) cells wide is reached from \((W+2)^2\) fourth-layer cells instead of \(W^2\). The shares at equal \(p\) and at equal total are then about 21 and 59 percent for \(W=30\), 25 and 65 percent for \(W=10\), and about 70 and 95 percent for single-cell spots.

### Beside a real oxide

A thickness of a few nanometres and a defect size near 1 nm are of the right order for thin silicon dioxide gate films. Two of the chosen values are far from typical. A field of 10 MV/cm belongs to accelerated testing, not to normal service. Spots a full nanometre thin on 2 percent of the area describe a poor film, since a good thermal oxide has an interface roughness of a few tenths of a nanometre. When films with wide patches are compared at the same expected total, the assumption that matters most is equal occupation, provided the thin-spot occupation exceeds the rest by more than about 14 percent. For wide patches at a fixed 5 V, with damage proportional to charge, giving it up moves the share from 67 percent to practically 100 percent. For very wide patches with their rims neglected, the rule for conduction between neighbours moves it less on that basis, to about 55 percent, although at the same \(p=0.01\) corner contacts would lower it to 18.5 percent. The 67 percent is thus a result of counting for straight columns at equal occupation. It shows how strongly one missing layer weighs even before the higher field in the thin spots is taken into account.

The values used here are collected in the numerical output below.

## Numbers as computed

```
Thin-column fraction f: 0.02 (no unit)
Cell occupation p: 0.01 (no unit)
Cell edge: 1.0 nm
Capacitor area: 1000 um2
Number of columns N: 1.000e+09
Completion probability, 4 cells: 1.0e-08
Completion probability, 5 cells: 1.0e-10
Expected completed thin columns M4: 0.2000
Expected completed full columns M5: 0.0980
Expected completed columns M: 0.2980
Thin-spot share S: 67.11 percent
Thin-spot share, random filling: 66.9 percent
Breakdown probability: 25.77 percent
Equal-share occupation p*: 0.0204
Share S at p = 0.001: 95.3 percent
Share S at p = 0.003: 87.2 percent
Share S at p = 0.030: 40.5 percent
Share S at p = 0.100: 16.9 percent
Expected count, uniform 5 layers: 0.1000
Rise over uniform oxide: 2.980 times
Rise guessed from mean thickness: 1.096 times
Share if thin-spot p is 1.1 times higher: 74.9 percent
Oxide voltage: 5.0 V
Barrier height (rough): 3.1 eV
Tunnelling mass (rough): 0.42 electron masses
Field in full oxide: 10.0 MV/cm
Field in wide thin patch: 12.5 MV/cm
Tunnel length, full oxide: 3.10 nm
Tunnel length, thin patch: 2.48 nm
Fowler-Nordheim slope: 241.6 MV/cm
Current ratio thin/full, formula: 196
Current ratio thin/full, integral: 194
Thin-spot occupation at that ratio: 0.86
Share at that occupation: 100.00000 percent
Face-link correction, 4 layers: 8 percent
Face-link correction, 5 layers: 12 percent
Share with face links: 66.3 percent
Corner-link paths, thin: 145.8
Corner-link paths, full: 643.0
Share with corner links, same p: 18.5 percent
Occupation for same M, corner links: 0.00183
Share with corner links, same M: 55.3 percent
```
